# Hartree-Fock compressibility and overscreening in a single-valley 2D electron gas

## Question

I am trying to understand screening in a low-density two-dimensional channel with one parabolic valley and equal numbers of up and down spins. I am asked to show that the Hartree-Fock compressibility diverges at $r_s=\pi/\sqrt2$, and to say what this does to long-wavelength screening.

Three things confuse me.

1. The Hartree-Fock velocity at the Fermi level is logarithmically infinite, so the one-particle density of states vanishes there. I would have expected screening to disappear, not to become stronger.
2. If the compressibility turns negative, why does the gas not collapse?
3. Would any of this survive in a semiconductor well, say GaAs at a density of a few $10^{10}\ \mathrm{cm^{-2}}$?

Could someone do the calculation with all the factors shown?

## Answer

### Model and units

Take zero temperature, zero layer thickness, an isotropic mass $m$, the interaction $e^2/(\kappa r)$ (Gaussian form) and a rigid neutralizing background. Measure length in effective Bohr radii $a=\hbar^2\kappa/(me^2)$ and energy in effective Rydbergs $\mathrm{Ry}^*=\hbar^2/(2ma^2)$. Then the kinetic energy is $k^2$, $e^2/\kappa=2$, and the Fourier transform of the interaction is

$$v(q)=\frac{2\pi e^2}{\kappa q}=\frac{4\pi}{q}.$$

The density parameter is defined by $n=1/(\pi r_s^2)$. Two filled spin discs give

$$n=2\,\frac{\pi k_F^2}{(2\pi)^2}=\frac{k_F^2}{2\pi},\qquad k_F=\frac{\sqrt2}{r_s}.$$

In the uniform gas the Hartree energy cancels against the background. What remains is kinetic energy and exchange, and $K$ below is the compressibility from these two alone. The Hartree interaction returns when the density varies in space.

### The energy

The kinetic energy per area is

$$\frac{E_{\rm kin}}{A}=2\int_0^{k_F}\frac{k\,dk}{2\pi}\,k^2=\frac{k_F^4}{4\pi}.$$

Exchange acts between electrons of equal spin. The factor $1/2$ for double counting cancels the sum over two spins:

$$\frac{E_x}{A}=-\int\!\!\int_{k,k'<k_F}\frac{d^2k\,d^2k'}{(2\pi)^4}\,v(|\mathbf k-\mathbf k'|)
=-\int\frac{d^2q}{(2\pi)^2}\,v(q)\,\frac{O(q)}{(2\pi)^2}.$$

Here $O(q)$ is the overlap area of two discs of radius $k_F$ whose centres are a distance $q$ apart. It consists of two equal circular segments of half-angle $\arccos x$, with $x=q/2k_F$, so

$$O(q)=2k_F^2\left[\arccos x-x\sqrt{1-x^2}\right],\qquad 0\le x\le1.$$

The factor $q$ in $d^2q=2\pi q\,dq$ cancels the $1/q$ of the interaction. Using $\int_0^1\arccos x\,dx=1$ and $\int_0^1x\sqrt{1-x^2}\,dx=1/3$,

$$\frac{E_x}{A}=-\frac{1}{2\pi^2}\int_0^{2k_F}O(q)\,dq
=-\frac{1}{2\pi^2}\,(2k_F)(2k_F^2)\,\frac23=-\frac{4k_F^3}{3\pi^2}.$$

Dividing by $n$ gives the energy per electron,

$$\frac EN=\frac{k_F^2}{2}-\frac{8k_F}{3\pi}=\frac1{r_s^2}-\frac{8\sqrt2}{3\pi r_s}.$$

### The compressibility

From $n=k_F^2/2\pi$ we have $dk_F/dn=\pi/k_F$. Therefore

$$\mu=\frac{d(E/A)}{dn}=\frac{\pi}{k_F}\left(\frac{k_F^3}{\pi}-\frac{4k_F^2}{\pi^2}\right)=k_F^2-\frac{4k_F}{\pi},$$

$$\frac{d\mu}{dn}=\frac{\pi}{k_F}\left(2k_F-\frac4\pi\right)=2\pi\left(1-\frac{2}{\pi k_F}\right)
=2\pi\left(1-\frac{\sqrt2\,r_s}{\pi}\right).$$

The pressure is $P=n\mu-E/A$, so $dP/dn=n\,d\mu/dn$ and $1/K=n\,dP/dn=n^2\,d\mu/dn$. The free gas has $d\mu/dn=2\pi$. Hence, in Hartree-Fock,

$$\boxed{\frac{K_0}{K}=1-\frac{\sqrt2\,r_s}{\pi}}$$

The right side is zero at $r_s=\pi/\sqrt2\approx2.221$. There $K$ diverges, and at lower density it is negative. As $r_s\to0$ the free-gas value returns.

The same algebra covers $g$ equally filled spin-valley species when only the long-range interaction is kept. Then $n=gk_F^2/4\pi$ and $k_F=2/(\sqrt g\,r_s)$, while $\mu(k_F)$ is unchanged, so

$$\frac{d\mu}{dn}=\frac{2\pi}{gk_F}\left(2k_F-\frac4\pi\right)=\frac{4\pi}{g}\left(1-\frac{\sqrt g\,r_s}{\pi}\right).$$

The zero lies at $r_s=\pi/\sqrt g$. Your value requires $g=2$; two valleys with two spins would give $\pi/2$.

### Why the vanishing density of states does not stop screening

The one-particle density of states describes adding an electron with the exchange field held fixed. A slow potential changes the density, and the exchange field changes with it. Write the exchange energy of a state as

$$\Sigma(k)=-\int_{k'<k_F}\frac{d^2k'}{(2\pi)^2}\,v(|\mathbf k-\mathbf k'|),\qquad \mu=k_F^2+\Sigma(k_F).$$

When $n$ increases, $\Sigma$ at the Fermi level changes for two reasons.

First, the evaluation point moves outwards. Since $\nabla_{\mathbf k}v=-\nabla_{\mathbf k'}v$, the divergence theorem turns the slope into an integral over the Fermi circle, $\partial\Sigma/\partial k=(k_F/2\pi)\langle v\cos\theta\rangle$. Here $\theta$ is the angle between two points on the circle and the brackets are an angular average.

Second, the filled disc grows, which contributes $-(k_F/2\pi)\langle v\rangle$. Multiplying both by $dk_F/dn=\pi/k_F$ gives

$$\left(\frac{d\mu}{dn}\right)_x=\frac12\langle v\cos\theta\rangle-\frac12\langle v\rangle.$$

On the circle $q=2k_F\sin(\theta/2)$, so $v=2\pi/[k_F\sin(\theta/2)]$. Each average diverges logarithmically at $\theta=0$. In the difference, $1-\cos\theta=2\sin^2(\theta/2)$ removes the singularity:

$$\left(\frac{d\mu}{dn}\right)_x=-\frac{2\pi}{k_F}\left\langle\sin\frac\theta2\right\rangle=-\frac{2\pi}{k_F}\,\frac2\pi=-\frac4{k_F}.$$

This agrees with the derivative of the energy. The cancellation can be watched by softening the interaction to $4\pi/\sqrt{q^2+\lambda^2}$ at $k_F=1/a$. As $\lambda$ falls from $0.1/a$ to $0.001/a$, the first term grows from 4.78 to 13.97 and the second goes from $-8.76$ to $-17.97$, in $\mathrm{Ry}^*a^2$. Their sum goes from $-3.98$ to $-4.00$.

### The dielectric function

Let a static potential energy $V_{\rm ext}$ vary slowly on the scale $1/k_F$. In equilibrium the electrochemical potential is uniform:

$$\mu(n(\mathbf r))+V_H(\mathbf r)+V_{\rm ext}(\mathbf r)=\text{constant}.$$

For a small component at $q\ne0$, with $V_H=v(q)\,\delta n$, this becomes

$$\left[\frac{d\mu}{dn}+v(q)\right]\delta n=-V_{\rm ext}.$$

The total potential is $V_{\rm tot}=V_{\rm ext}+v\,\delta n$, and so

$$\frac{V_{\rm tot}}{V_{\rm ext}}=\frac{d\mu/dn}{d\mu/dn+v(q)}=\frac1{\varepsilon(q)},\qquad
\varepsilon(q)=1+\frac{q_s}{q},\qquad q_s=\frac{4\pi}{d\mu/dn}=\frac{2/a}{1-\sqrt2\,r_s/\pi}.$$

In the last form $q_s$ carries its unit. This $\varepsilon$ is relative to the background constant $\kappa$.

For $q\ll|q_s|$ the surviving fraction of the potential is

$$\frac{V_{\rm tot}}{V_{\rm ext}}\approx\frac q{q_s}=\frac{qa}{2}\left(1-\frac{\sqrt2\,r_s}{\pi}\right).$$

Even the free gas removes the potential completely as $q\to0$. Exchange changes the coefficient of the small remainder:

- For $r_s<\pi/\sqrt2$ the remainder is smaller than in the free gas, so screening is stronger.
- At $r_s=\pi/\sqrt2$ the term linear in $q$ vanishes. What is left comes from gradient corrections, which this local theory does not contain.
- For $r_s>\pi/\sqrt2$ the remainder has the opposite sign to the applied potential. The electrons respond slightly too much. This is overscreening, and $\varepsilon(q\to0)$ is negative.

### Why the charge does not collapse

The energy of a small density wave is proportional to $[d\mu/dn+v(q)]\,|\delta n|^2$. With a rigid background, $v(q)=4\pi/q$ grows without limit at long wavelength and outweighs a finite negative $d\mu/dn$. In the local formula the bracket is positive for $q<|q_s|$, but that formula holds only for $q\ll k_F$, so this argument establishes stability at long wavelength only.

The formula has $\varepsilon=0$ at $q=|q_s|$, but that is outside its range. With $s=\sqrt2\,r_s/\pi>1$,

$$\frac{|q_s|}{2k_F}=\frac{2/(s-1)}{2\sqrt2/r_s}=\frac\pi2\,\frac{s}{s-1}>\frac\pi2 .$$

Thus $|q_s|>\pi k_F$, where the potential is not slow. The zero is no evidence for a charge-density wave. Nor does the local formula prove stability once $q$ is comparable with $k_F$. In the linearised Hartree-Fock response at finite $q$, the uniform state is stable to charge waves up to $q=1.5k_F$ at the densities used here, but at $q=1.95k_F$ it is unstable for $r_s$ above about 1.6. This is a Hartree-Fock instability near $2k_F$, unrelated to the zero at $|q_s|$; whether it survives correlation is a separate question.

The spin channel has no such protection. Kinetic energy and exchange are sums over separate spins. If $\mathcal E(n)$ is the unpolarized energy per area and $\zeta$ the fractional polarization, then

$$\mathcal E(n,\zeta)=\tfrac12\left[\mathcal E(n(1+\zeta))+\mathcal E(n(1-\zeta))\right]
\approx\mathcal E(n)+\tfrac12n^2\zeta^2\,\frac{d\mu}{dn}.$$

The Hartree energy does not enter because the total density stays uniform. The unpolarized state therefore becomes unstable to uniform polarization at the same $r_s=\pi/\sqrt2$.

Among uniform states, full polarization wins even earlier. It doubles the kinetic energy and multiplies exchange by $\sqrt2$, so it is lower when

$$\frac1{r_s^2}<\frac{8\sqrt2}{3\pi r_s}(\sqrt2-1)
\quad\Longrightarrow\quad r_s>\frac{3\pi}{8(2-\sqrt2)}\approx2.011 .$$

Spin waves of finite wavelength become unstable in Hartree-Fock sooner than the uniform polarization mode: near $r_s=2.05$ at $q=k_F$ and near $r_s=0.94$ at $q=1.95k_F$. The compressibility divergence thus belongs to a Hartree-Fock state held both uniform and unpolarized. For the fully polarized gas, $g=1$ moves it to $r_s=\pi$.

### Numbers for a GaAs-like well

Rough GaAs values are $m=0.067$ electron masses and $\kappa=12.9$, which give $a=10.19$ nm and $\mathrm{Ry}^*=5.48$ meV. The critical density is

$$n_c=\frac{1}{\pi a^2(\pi/\sqrt2)^2}=\frac{2}{\pi^3a^2}=6.2\times10^{10}\ \mathrm{cm^{-2}}\quad(6.2\times10^{14}\ \mathrm{m^{-2}}).$$

At $n=3\times10^{10}\ \mathrm{cm^{-2}}$, $r_s=1/\sqrt{\pi na^2}=3.197$ and $K_0/K=1-1.439=-0.439$. The free-gas wavevector is $2/a=0.1963\ \mathrm{nm^{-1}}$, so $q_s=0.1963/(-0.439)=-0.447\ \mathrm{nm^{-1}}$. For a potential of wavelength 1000 nm, $q=0.00628\ \mathrm{nm^{-1}}$ and $\varepsilon=1-0.447/0.00628\approx-70$.

With the wavelength held fixed:

| $n$ (cm⁻²) | $K_0/K$ | $\varepsilon$ |
|---|---:|---:|
| $3\times10^{11}$ | 0.545 | 58 |
| $1\times10^{11}$ | 0.212 | 149 |
| $3\times10^{10}$ | −0.439 | −70 |

The free gas has $\varepsilon=32$ in every row, leaving $1/32=3.1\%$ of the applied potential. The last row leaves $-1/70=-1.4\%$: a small reversed potential, not a large one.

For a layer of zero thickness, a gate makes the sign visible. For an ideal metal plane at distance $d$, the image charge changes the interaction to $(4\pi/q)(1-e^{-2qd})$, which tends to $8\pi d$ as $q\to0$. Adding $d\mu/dn=4\pi/q_s$ gives

$$8\pi d+\frac{4\pi}{q_s}=8\pi\left(d+\frac1{2q_s}\right).$$

The capacitance is that of a capacitor with spacing $d+1/(2q_s)$. The shift is $+1.4$ nm at $3\times10^{11}\ \mathrm{cm^{-2}}$ and $-1.1$ nm at $3\times10^{10}\ \mathrm{cm^{-2}}$. This assumes $d\gg1/k_F$, about 23 nm at the lower density; a closer gate would also weaken exchange. In a real well the thickness of the layer shifts the spacing too. With $d$ measured from the centre of a 20 nm hard-wall well and the wavefunction held fixed, the direct Coulomb energy alone contributes $-2.1$ nm. If the gate on one side supplies all the charge and the wavefunction is allowed to relax, this term becomes $-2.3$ nm at the lower density and $-3.7$ nm at the higher. In the same well the exchange-only compressibility shift at the lower density is only about $-0.3$ nm. A negative shift is then not by itself proof of a negative compressibility; the density-dependent thickness term must first be subtracted.

### What changes in a real well

The mass and dielectric constant are typical of GaAs, but $3\times10^{10}\ \mathrm{cm^{-2}}$ is far below the roughly $10^{12}\ \mathrm{cm^{-2}}$ of a transistor channel. Each estimate below changes one assumption at this low density, where the ideal Hartree-Fock value is $K_0/K=-0.44$. They should not be added.

- **Correlation.** The AMGB correlation functional for the ideal two-dimensional gas gives $-0.65$ and moves the divergence to $r_s=2.03$, or $7.4\times10^{10}\ \mathrm{cm^{-2}}$. At $r_s=\pi/\sqrt2$ it also puts the fully polarized state 0.54 meV per electron above the unpolarized one, reversing the Hartree-Fock order.
- **Thickness.** Exchange in a 20 nm hard-wall well gives $-0.11$ and moves the divergence to $r_s=2.94$, or $3.6\times10^{10}\ \mathrm{cm^{-2}}$. This is the largest low-temperature change found here, and it opposes that of correlation. It depends on the width: a 10 nm well gives $-0.26$, and a 30 nm well gives about zero, removing the exchange-only negative sign at this density.
- **Temperature.** The Fermi temperature is only 12.4 K. To first order in exchange, and still relative to the zero-temperature $K_0$, the ratio is $-0.43$ at 1 K, $-0.59$ at 4.2 K, $+5.6$ at 77 K and $+24$ at 300 K.

The dip at 4.2 K belongs to the first-order estimate, which fills the states with free-electron occupations; it is absent in self-consistent Hartree-Fock, and neither treatment settles whether the correlated gas shows it. Exchange makes the band steeper near the Fermi level, so the true Hartree-Fock occupations are less smeared in $k$. With self-consistent occupations the ratio is $-0.43$ at 4.2 K, almost the cold value, and $+5.6$ at 77 K. By 77 K the free part dominates and the negative sign is gone.

At 300 K the thermal energy, 26 meV, is also comparable with the 42 meV spacing to the second subband, so the one-subband model itself fails. Disorder is not included; it makes the density uneven, and I have no estimate of its effect on these numbers.

For your third question, these estimates allow a negative compressibility in a clean well at a few kelvin, with a size that depends strongly on thickness and correlation. They give none at room temperature. The numerical output below lists the correlation values, the thickness values for the 20 nm well and the first-order temperature values.

## Computed results

```
HF critical rs, numerical root: 2.22144 (dimensionless)
pi/sqrt(2): 2.22144 (dimensionless)
HF full-polarization crossover rs: 2.0111
Exchange parts of dmu/dn at kF=1/a, unit Ry* a^2:
 softening 0.1/a: velocity 4.7792, vertex -8.7598, sum -3.9806
 softening 0.001/a: velocity 13.9744, vertex -17.9744, sum -4.0000
Input mass: 0.067 electron masses; kappa: 12.9
Effective Bohr radius: 10.189 nm
Effective Rydberg: 5.478 meV
HF critical density: 6.214e+10 cm^-2
Free-gas screening wavevector: 0.1963 nm^-1
Potential wavelength: 1000 nm; q: 0.00628 nm^-1
Density 3.0e+11 cm^-2: rs 1.011, K0/K 0.5449
 qs 0.3602 nm^-1; eps HF 58.34, free 32.24
 gate-distance shift 1/(2qs): 1.388 nm
Density 1.0e+11 cm^-2: rs 1.751, K0/K 0.2117
 qs 0.9271 nm^-1; eps HF 148.55, free 32.24
 gate-distance shift 1/(2qs): 0.539 nm
Density 3.0e+10 cm^-2: rs 3.197, K0/K -0.4392
 qs -0.4470 nm^-1; eps HF -70.14, free 32.24
 gate-distance shift 1/(2qs): -1.119 nm
Nonlinear test at critical rs, 1/eps: -3.1e-09
Lowest density: |qs|/(2kF) = 5.147
AMGB critical rs: 2.0339
AMGB critical density: 7.413e+10 cm^-2
AMGB K0/K at lowest density: -0.6519
AMGB cost of full polarization at HF critical rs: 0.537 meV/electron
Well width: 20 nm
Finite-width HF critical rs: 2.9358
Finite-width critical density: 3.558e+10 cm^-2
Finite-width K0/K at lowest density: -0.1119
Lowest-density Fermi energy: 1.072 meV
Lowest-density Fermi temperature: 12.44 K
First-order exchange K0/K at 1.0 K: -0.4342
First-order exchange K0/K at 4.2 K: -0.5906
First-order exchange K0/K at 77.0 K: 5.6467
First-order exchange K0/K at 300.0 K: 24.0557
Second-subband spacing: 42.09 meV
Thermal energy at 300 K: 25.85 meV
```
